**Skyrmion number from in-plane zeros: numerical test**

For a periodic polarization P(x, y) that vanishes nowhere, the program tests Q = ½ Σ w p, where Q is the skyrmion number, w the winding of the in-plane angle around a point with Px = Py = 0, and p the sign of Pz there. It asserts this for 18 textures, six purely random and twelve made of winding patterns plus random noise, by comparing the integral that defines Q with zeros found by Newton iteration. The charges run from −2 to 2, and the largest difference is 4.4 × 10⁻¹⁶. Further assertions cover the curl identity, zeros of winding ±2, the limit of small loops around a core, a window with its edge term, a half-charge region, and changes of Q when cores reverse. For cell-resolved data, the sum of solid angles divided by 4π is asserted to equal the half sum over interpolated zeros, also in 600 noisy samples. The worked example, a prescribed texture with a 12 nm period, has Q = 1. With independent thermal noise at 300 K, Q is kept in about 32 % of 300 single-layer samples, with a standard error near 3 percentage points, and in all 300 samples averaged over a 6 nm film. The susceptibility, background permittivity and breakdown field are rough inputs, so the printed noise levels and fields are estimates of scale.

## Check in Python

```python
"""
Result under test: for a periodic, nowhere-vanishing polarization P(x,y),
    Q = (1/4pi) * integral over one cell of n.(dn/dx x dn/dy),  n = P/|P|,
equals one half of the sum of w*p over all points where Px = Py = 0.
w = counterclockwise winding of the in-plane angle phi, p = sign(Pz) there.
Q is computed from normalized fields; w is measured on circles around zeros.
The example is a prescribed texture in nm and uC/cm2, not an energy minimum.
"""
import numpy as np
import sympy as sp
from scipy.constants import k as k_boltzmann, epsilon_0

TWO_PI = 2 * np.pi
N = 320
u = np.arange(N) * TWO_PI / N
GX, GY = np.meshgrid(u, u, indexing="ij")
freq = np.fft.fftfreq(N, 1.0 / N)
freq[N // 2] = 0.0


def charge_density_definition(P):
    """n.(dn/dx x dn/dy) on the 2pi-periodic grid, spectral derivatives of n."""
    n = P / np.linalg.norm(P, axis=0)
    f = np.fft.fft2(n, axes=(1, 2))
    nx = np.fft.ifft2(1j * freq[None, :, None] * f, axes=(1, 2)).real
    ny = np.fft.ifft2(1j * freq[None, None, :] * f, axes=(1, 2)).real
    return np.sum(n * np.cross(nx, ny, axis=0), axis=0)


def charge_definition(P):
    return charge_density_definition(P).sum() * (TWO_PI / N) ** 2 / (4 * np.pi)


def winding(field, x0, y0, radius):
    t = np.linspace(0, TWO_PI, 721)
    P = field(x0 + radius * np.cos(t), y0 + radius * np.sin(t))
    phase = np.unwrap(np.arctan2(P[1], P[0]))
    return int(round((phase[-1] - phase[0]) / TWO_PI))


# ---- symbolic check: the charge density is minus the curl of n_z grad(phi)
X, Y = sp.symbols("x y", real=True)
th = sp.Function("theta")(X, Y)
ph = sp.Function("phi")(X, Y)
n_sym = sp.Matrix([sp.sin(th) * sp.cos(ph), sp.sin(th) * sp.sin(ph), sp.cos(th)])
dens_sym = n_sym.dot(n_sym.diff(X).cross(n_sym.diff(Y)))
curl_sym = sp.diff(sp.cos(th) * ph.diff(Y), X) - sp.diff(sp.cos(th) * ph.diff(X), Y)
assert sp.simplify(sp.expand(dens_sym + curl_sym)) == 0

# ---- periodic textures with random Fourier content
rng = np.random.default_rng(7)
modes = np.array([(a, b) for a in range(-2, 3) for b in range(-2, 3)])
mode_index = {(int(a), int(b)): i for i, (a, b) in enumerate(modes)}
low_modes = np.abs(modes).max(axis=1) <= 1
grid_basis = np.exp(1j * (GX.ravel()[:, None] * modes[:, 0]
                          + GY.ravel()[:, None] * modes[:, 1]))
coarse_basis = grid_basis.reshape(N, N, 25)[::4, ::4].reshape(-1, 25).copy()


def fourier_basis(x, y):
    return np.exp(1j * (np.outer(x, modes[:, 0]) + np.outer(y, modes[:, 1])))


def pattern_coefficients(power, shift):
    """In-plane (sin x + i sin y)**power with Pz = shift + cos x + cos y."""
    c = np.zeros((3, 25), dtype=complex)
    if power == 1:
        c[0, mode_index[1, 0]] = -1j
        c[1, mode_index[0, 1]] = -1j
    else:
        c[0, mode_index[0, 2]], c[0, mode_index[2, 0]] = 0.5, -0.5
        c[1, mode_index[1, -1]], c[1, mode_index[1, 1]] = 1.0, -1.0
    c[2, mode_index[0, 0]] = shift
    c[2, mode_index[1, 0]] = c[2, mode_index[0, 1]] = 1.0
    return c


def find_zeros(coef):
    """All in-plane zeros by Newton iteration from a dense set of starts."""
    s = (np.arange(48) + 0.37) * TWO_PI / 48
    x, y = [g.ravel().copy() for g in np.meshgrid(s, s, indexing="ij")]
    for _ in range(35):
        b = fourier_basis(x, y)
        F = (b @ coef[:2].T).real
        Fx = (b @ (1j * modes[:, 0] * coef[:2]).T).real
        Fy = (b @ (1j * modes[:, 1] * coef[:2]).T).real
        det = Fx[:, 0] * Fy[:, 1] - Fy[:, 0] * Fx[:, 1]
        det = np.where(np.abs(det) < 1e-14, 1e-14, det)
        dx = (F[:, 0] * Fy[:, 1] - F[:, 1] * Fy[:, 0]) / det
        dy = (Fx[:, 0] * F[:, 1] - Fx[:, 1] * F[:, 0]) / det
        scale = np.minimum(1.0, 0.4 / (np.hypot(dx, dy) + 1e-300))
        x = (x - scale * dx) % TWO_PI
        y = (y - scale * dy) % TWO_PI
    residual = np.abs((fourier_basis(x, y) @ coef[:2].T).real).max(axis=1)
    found = []
    for px, py in zip(x[residual < 1e-10], y[residual < 1e-10]):
        if all(periodic_distance(px, py, q) > 1e-5 for q in found):
            found.append((px, py))
    return found


def periodic_distance(px, py, q):
    dx = (px - q[0] + np.pi) % TWO_PI - np.pi
    dy = (py - q[1] + np.pi) % TWO_PI - np.pi
    return (dx * dx + dy * dy) ** 0.5


# None = purely random; otherwise a winding pattern plus random noise
kinds = [None, (1, -1.0), (1, 1.0), None, (2, -1.0), (2, 1.0)]
wanted, smallest_allowed = 18, 0.25
random_charges, random_zero_counts, random_error = [], [], 0.0
for trial in range(5000):
    kind = kinds[len(random_charges) % len(kinds)]
    coef = (rng.normal(size=(3, 25)) + 1j * rng.normal(size=(3, 25))) / 5
    if kind is None:
        coef = coef * low_modes * 5 / 3  # nine modes, unit variance
    else:
        coef = 0.25 * coef + pattern_coefficients(*kind)
    # near-vanishing textures need a finer grid; reject them cheaply first
    coarse = (coarse_basis @ coef.T).real
    if np.linalg.norm(coarse, axis=1).min() < smallest_allowed:
        continue
    P = (grid_basis @ coef.T).real.T.reshape(3, N, N)
    if np.linalg.norm(P, axis=0).min() < smallest_allowed:
        continue
    Q = charge_definition(P)

    def random_field(x, y, c=coef):
        return (fourier_basis(x, y) @ c.T).real.T

    zeros = find_zeros(coef)
    half_sum, winding_sum = 0.0, 0
    for i, (zx, zy) in enumerate(zeros):
        gaps = [periodic_distance(zx, zy, q) for j, q in enumerate(zeros) if j != i]
        w = winding(random_field, zx, zy, min([0.05] + [0.3 * g for g in gaps]))
        p = np.sign(random_field(np.array([zx]), np.array([zy]))[2, 0])
        half_sum += 0.5 * w * p
        winding_sum += w
    assert winding_sum == 0
    assert abs(Q - half_sum) < 1e-3  # grid error of the quadrature
    random_error = max(random_error, abs(Q - half_sum))
    random_charges.append(int(round(Q)))
    random_zero_counts.append(len(zeros))
    if len(random_charges) == wanted:
        break
assert len(random_charges) == wanted
assert min(random_charges) < 0 < max(random_charges)

# ---- degenerate zeros of winding +2 and -2


def double_field(x, y):
    z = (np.sin(x) + 1j * np.sin(y)) ** 2
    return np.array([z.real, z.imag, -0.8 + np.cos(x) + np.cos(y)])


corners = [(0.0, 0.0), (np.pi, 0.0), (0.0, np.pi), (np.pi, np.pi)]
double_w = [winding(double_field, a, b, 0.1) for a, b in corners]
double_sum = sum(0.5 * w * np.sign(double_field(a, b)[2])
                 for w, (a, b) in zip(double_w, corners))
double_Q = charge_definition(double_field(GX, GY))
assert sorted(double_w) == [-2, -2, 2, 2]
assert abs(double_Q - double_sum) < 1e-5

# ---- worked example: lengths in nm, polarization in uC/cm2
period, in_plane, out_amp, offset = 12.0, 40.0, 25.0, -20.0
kk = TWO_PI / period


def texture(x, y, p0=offset):
    return np.array([-in_plane * np.sin(kk * y), in_plane * np.sin(kk * x),
                     p0 + out_amp * (np.cos(kk * x) + np.cos(kk * y))])


def gradients(x, y):
    zero = np.zeros_like(x)
    px = np.array([zero, in_plane * kk * np.cos(kk * x),
                   -out_amp * kk * np.sin(kk * x)])
    py = np.array([-in_plane * kk * np.cos(kk * y), zero,
                   -out_amp * kk * np.sin(kk * y)])
    return px, py


def density(x, y):
    """Charge density from the unnormalized field, per nm2."""
    P = texture(x, y)
    px, py = gradients(x, y)
    return (np.sum(P * np.cross(px, py, axis=0), axis=0)
            / np.linalg.norm(P, axis=0) ** 3)


xg, yg = GX / kk, GY / kk
P_grid = texture(xg, yg)
dens_def = charge_density_definition(P_grid) * kk ** 2
assert np.max(np.abs(dens_def - density(xg, yg))) < 1e-6
Q_example = charge_definition(P_grid)
core_xy = [(0.0, 0.0), (period / 2, 0.0), (0.0, period / 2),
           (period / 2, period / 2)]
core_w = [winding(texture, a, b, 0.3) for a, b in core_xy]
core_pz = [texture(a, b)[2] for a, b in core_xy]
half_sum_example = sum(0.5 * w * np.sign(z) for w, z in zip(core_w, core_pz))
assert abs(Q_example - half_sum_example) < 1e-8
up_sum = sum(w for w, z in zip(core_w, core_pz) if z > 0)
assert abs(Q_example - up_sum) < 1e-8

# ---- core limit: loop integral of n_z dphi, divided by 2pi


def loop_over_core(radius):
    t = np.arange(400) * TWO_PI / 400
    x, y = radius * np.cos(t), radius * np.sin(t)
    P = texture(x, y)
    px, py = gradients(x, y)
    dP = -px * y + py * x
    dphi = (P[0] * dP[1] - P[1] * dP[0]) / (P[0] ** 2 + P[1] ** 2)
    return np.mean(P[2] / np.linalg.norm(P, axis=0) * dphi)


loop_big, loop_small = loop_over_core(0.2), loop_over_core(0.1)
defect_ratio = (1 - loop_big) / (1 - loop_small)
assert abs(defect_ratio - 4) < 0.15  # quadratic approach, higher orders remain

# ---- window with an edge term
gl_x, gl_w = np.polynomial.legendre.leggauss(80)
s01, w01 = (gl_x + 1) / 2, gl_w / 2
xa, xb, ya, yb = -3.6, 2.4, -2.4, 4.2
wx, wy = np.meshgrid(xa + (xb - xa) * s01, ya + (yb - ya) * s01, indexing="ij")
Q_window = (np.sum(np.outer(w01, w01) * density(wx, wy))
            * (xb - xa) * (yb - ya) / (4 * np.pi))


def edge_integral(x0, y0, x1, y1):
    x, y = x0 + (x1 - x0) * s01, y0 + (y1 - y0) * s01
    P = texture(x, y)
    px, py = gradients(x, y)
    dP = px * (x1 - x0) + py * (y1 - y0)
    dphi = (P[0] * dP[1] - P[1] * dP[0]) / (P[0] ** 2 + P[1] ** 2)
    return np.sum(w01 * P[2] / np.linalg.norm(P, axis=0) * dphi)


edge_sum = (edge_integral(xa, ya, xb, ya) + edge_integral(xb, ya, xb, yb)
            + edge_integral(xb, yb, xa, yb) + edge_integral(xa, yb, xa, ya))
edge_term = -edge_sum / (4 * np.pi)
window_cores = 0.5 * core_w[0] * np.sign(core_pz[0])
assert abs(Q_window - window_cores - edge_term) < 1e-8

# ---- charge of the connected region Pz > 0 around the up core
angles = np.arange(240) * TWO_PI / 240
lo, hi = np.zeros(240), np.full(240, period / 2)
for _ in range(60):
    mid = (lo + hi) / 2
    positive = texture(mid * np.cos(angles), mid * np.sin(angles))[2] > 0
    lo, hi = np.where(positive, mid, lo), np.where(positive, hi, mid)
r = s01[:, None] * lo[None, :]
cap_values = density(r * np.cos(angles), r * np.sin(angles)) * r
Q_cap = (np.sum(w01[:, None] * lo[None, :] * cap_values)
         * TWO_PI / 240 / (4 * np.pi))
assert abs(Q_cap - 0.5) < 1e-7

# ---- core reversal by a shift of the uniform part of Pz
scan = []
for p0 in (-60.0, -20.0, -5.0, 5.0, 20.0, 60.0):
    q_def = charge_definition(texture(xg, yg, p0))
    q_sum = sum(0.5 * w * np.sign(texture(a, b, p0)[2])
                for w, (a, b) in zip(core_w, core_xy))
    assert abs(q_def - q_sum) < 1e-4
    scan.append((p0, q_def))

# ---- cell-resolved data: spherical triangles against interpolated zeros


def lattice_charges(P):
    """Return solid-angle charge, half sum over zeros, and number of zeros."""
    a, b = P, np.roll(P, -1, axis=1)
    c, d = np.roll(b, -1, axis=2), np.roll(P, -1, axis=2)
    solid, half, count = 0.0, 0.0, 0
    for p, q, s in ((a, b, c), (a, c, d)):
        lp, lq, ls = [np.linalg.norm(v, axis=0) for v in (p, q, s)]
        triple = np.sum(p * np.cross(q, s, axis=0), axis=0)
        bottom = (lp * lq * ls + np.sum(p * q, axis=0) * ls
                  + np.sum(q * s, axis=0) * lp + np.sum(s * p, axis=0) * lq)
        solid += np.sum(2 * np.arctan2(triple, bottom))
        m1 = q[0] * s[1] - q[1] * s[0]
        m2 = s[0] * p[1] - s[1] * p[0]
        m3 = p[0] * q[1] - p[1] * q[0]
        turn = (np.where((m1 > 0) & (m2 > 0) & (m3 > 0), 1, 0)
                - np.where((m1 < 0) & (m2 < 0) & (m3 < 0), 1, 0))
        total = np.where(turn == 0, 1.0, m1 + m2 + m3)
        pz_zero = (m1 * p[2] + m2 * q[2] + m3 * s[2]) / total
        half += 0.5 * np.sum(turn * np.sign(pz_zero))
        count += int(np.sum(np.abs(turn)))
    return solid / (4 * np.pi), half, count


cell, film, temperature, chi = 0.4, 6.0, 300.0, 100.0
n_cells = int(round(period / cell))
layers = int(round(film / cell))
# the lattice is shifted so that no zero falls on a site or a triangle edge
sites = (np.arange(n_cells) + 0.37) * cell
sx, sy = np.meshgrid(sites, sites + 0.11 * cell, indexing="ij")
P_cells = texture(sx, sy)
Q_cells, half_cells, _ = lattice_charges(P_cells)
assert abs(Q_cells - half_cells) < 1e-8 and abs(Q_cells - Q_example) < 1e-7
n_cell = P_cells / np.linalg.norm(P_cells, axis=0)
max_angle = max(np.degrees(np.arccos(np.clip(
    np.sum(n_cell * np.roll(n_cell, -1, axis=ax), axis=0), -1, 1))).max()
    for ax in (1, 2))

noise_layer = 100 * np.sqrt(k_boltzmann * temperature * epsilon_0 * chi
                            / (cell * 1e-9) ** 3)
noise_film = noise_layer / np.sqrt(layers)
noise_results = []
for sigma in (noise_layer, noise_film):
    charges, counts = [], []
    for _ in range(300):
        noisy = P_cells + sigma * rng.normal(size=P_cells.shape)
        q_solid, q_half, number = lattice_charges(noisy)
        assert abs(q_solid - q_half) < 1e-6
        charges.append(int(round(q_solid)))
        counts.append(number)
    charges = np.array(charges)
    noise_results.append((100 * np.mean(charges == round(Q_example)),
                          charges.min(), charges.max(), np.mean(counts)))

field_up = abs(core_pz[1]) * 0.01 / (epsilon_0 * chi) / 1e8
field_down = core_pz[0] * 0.01 / (epsilon_0 * chi) / 1e8
breakdown, eps_background = 2.0, 10.0
mean_pz = P_grid[2].mean()
depolarizing = abs(mean_pz) * 0.01 / (epsilon_0 * eps_background) / 1e8

print("Test textures: Q =", random_charges)
print("Test textures: number of zeros =", random_zero_counts)
print(f"Test textures: largest |Q - half sum| = {random_error:.1e}")
print("Double zeros: windings =", double_w, f" Q = {double_Q:.6f}")
print(f"Example period = {period:.1f} nm")
print(f"In-plane amplitude A = {in_plane:.1f} uC/cm2")
print(f"Out-of-plane amplitude C = {out_amp:.1f} uC/cm2")
print(f"Uniform part P0 = {offset:.1f} uC/cm2")
print(f"Smallest |P| on the grid = {np.linalg.norm(P_grid, axis=0).min():.2f} uC/cm2")
for (a, b), w, z in zip(core_xy, core_w, core_pz):
    print(f"Zero at ({a:.1f}, {b:.1f}) nm: w = {w:+d}, Pz = {z:+.1f} uC/cm2,"
          f" w*p/2 = {0.5 * w * np.sign(z):+.1f}")
print(f"Q from the definition = {Q_example:.8f}")
print(f"Half sum over zeros = {half_sum_example:.1f}")
print(f"Sum of w over up cores = {up_sum:d}")
print(f"Core loop/(2 pi), radius 0.2 nm = {loop_big:.6f}")
print(f"Core loop/(2 pi), radius 0.1 nm = {loop_small:.6f}")
print(f"Ratio of the two departures from 1 = {defect_ratio:.3f}")
print(f"Window x = {xa} to {xb} nm, y = {ya} to {yb} nm")
print(f"Window charge = {Q_window:.6f}")
print(f"Window core part = {window_cores:.1f}, edge term = {edge_term:.6f}")
print(f"Charge of the region Pz > 0 = {Q_cap:.8f}")
for p0, q in scan:
    print(f"Uniform part {p0:+.0f} uC/cm2: Q = {q:+.5f}")
print(f"Cell = {cell} nm, cells per period = {n_cells}, film = {film} nm")
print(f"Cell-resolved Q = {Q_cells:.8f}")
print(f"Largest angle between neighbour cells along x or y = {max_angle:.1f} degrees")
print(f"Temperature = {temperature:.0f} K, rough susceptibility = {chi:.0f}")
for name, sigma, res in (("one layer", noise_layer, noise_results[0]),
                         ("film average", noise_film, noise_results[1])):
    print(f"Noise, {name}: rms per component = {sigma:.1f} uC/cm2")
    print(f"  300 samples: Q kept in {res[0]:.1f} %, Q range {res[1]} to {res[2]},"
          f" mean zeros {res[3]:.1f}")
print(f"Upward field to reverse the weakest cores = {field_up:.2f} MV/cm")
print(f"Downward field to reverse the up core = {field_down:.2f} MV/cm")
print(f"Rough breakdown field (input) = {breakdown:.1f} MV/cm")
print(f"Mean Pz = {mean_pz:.1f} uC/cm2")
print(f"Rough background permittivity (input) = {eps_background:.0f}")
print(f"Unscreened depolarizing field of the mean Pz alone = {depolarizing:.1f} MV/cm")
print("all tests passed")
```

Running it gives:

```
Test textures: Q = [0, 1, -1, 0, 2, -2, 1, 1, -1, 0, 2, -2, -1, 1, -1, 1, 2, -2]
Test textures: number of zeros = [4, 4, 4, 2, 8, 8, 4, 4, 4, 2, 8, 8, 2, 4, 4, 4, 8, 8]
Test textures: largest |Q - half sum| = 4.4e-16
Double zeros: windings = [2, -2, -2, 2]  Q = 2.000000
Example period = 12.0 nm
In-plane amplitude A = 40.0 uC/cm2
Out-of-plane amplitude C = 25.0 uC/cm2
Uniform part P0 = -20.0 uC/cm2
Smallest |P| on the grid = 20.00 uC/cm2
Zero at (0.0, 0.0) nm: w = +1, Pz = +30.0 uC/cm2, w*p/2 = +0.5
Zero at (6.0, 0.0) nm: w = -1, Pz = -20.0 uC/cm2, w*p/2 = +0.5
Zero at (0.0, 6.0) nm: w = -1, Pz = -20.0 uC/cm2, w*p/2 = +0.5
Zero at (6.0, 6.0) nm: w = +1, Pz = -70.0 uC/cm2, w*p/2 = -0.5
Q from the definition = 1.00000000
Half sum over zeros = 1.0
Sum of w over up cores = 1
Core loop/(2 pi), radius 0.2 nm = 0.990332
Core loop/(2 pi), radius 0.1 nm = 0.997568
Ratio of the two departures from 1 = 3.976
Window x = -3.6 to 2.4 nm, y = -2.4 to 4.2 nm
Window charge = 0.501091
Window core part = 0.5, edge term = 0.001091
Charge of the region Pz > 0 = 0.50000000
Uniform part -60 uC/cm2: Q = +0.00000
Uniform part -20 uC/cm2: Q = +1.00000
Uniform part -5 uC/cm2: Q = +1.00000
Uniform part +5 uC/cm2: Q = -1.00000
Uniform part +20 uC/cm2: Q = -1.00000
Uniform part +60 uC/cm2: Q = -0.00000
Cell = 0.4 nm, cells per period = 30, film = 6.0 nm
Cell-resolved Q = 1.00000000
Largest angle between neighbour cells along x or y = 23.4 degrees
Temperature = 300 K, rough susceptibility = 100
Noise, one layer: rms per component = 23.9 uC/cm2
  300 samples: Q kept in 32.3 %, Q range -4 to 5, mean zeros 77.5
Noise, film average: rms per component = 6.2 uC/cm2
  300 samples: Q kept in 100.0 %, Q range 1 to 1, mean zeros 6.4
Upward field to reverse the weakest cores = 2.26 MV/cm
Downward field to reverse the up core = 3.39 MV/cm
Rough breakdown field (input) = 2.0 MV/cm
Mean Pz = -20.0 uC/cm2
Rough background permittivity (input) = 10
Unscreened depolarizing field of the mean Pz alone = 22.6 MV/cm
all tests passed
```
